\section*{Shallow and deep minima of a defect state from a scaling energy, part 2}

Can a donor electron have both a wide (shallow) and a compact (deep) energy minimum? The electron has isotropic mass $m$ (in free-electron masses) in a medium of relative permittivity $\varepsilon$. Energies are measured from the band edge; the algebra uses atomic units.

The trial state $\propto e^{-\alpha r}$ has $\lambda=\alpha/\alpha_c\le1$ ($x$ in the numerical output), with cutoff $\alpha_c^3=8\pi/\Omega_c$ and cell volume $\Omega_c$. Its scaling energy is
\begin{equation}
E(\lambda)=T\lambda^2-C\lambda-S\lambda^3,
\label{eq:energy}
\end{equation}
with $T=\alpha_c^2/(2m)$, $C=\alpha_c/\varepsilon$ and $S=U+R$. Here $U$ is the defect's fixed short-range attraction and $R=F^2/(2K)$ the relaxation energy for one full cell. Cell $i$, with occupation $n_i$, force $F$ and spring constant $K$, is displaced by $q_i=Fn_i/K$. The strain energy is $+R\sum n_i^2$; the coupling gains twice that.

With $c=C/T$ and $s=S/T$, minima at $\lambda_-$ and $\lambda=1$, with a barrier at $\lambda_+$, coexist if
\begin{equation}
s>\frac13,\qquad 2-3s<c<\frac{1}{3s}.
\label{eq:window}
\end{equation}
For $C<T$ this is the window
\begin{equation}
\frac{2T-C}{3}<S<\frac{T^2}{3C}.
\label{eq:swindow}
\end{equation}
The deep minimum is lower if $c>c_\times=(1-s)(1+3s)/(4s)$. A numerical scan of random $(s,c)$ pairs agreed.

For real cell amplitudes $\psi_i$, with $n_i=\psi_i^2$ and $H$ containing the kinetic energy and fixed potentials, the full energy is
\begin{equation}
\mathcal E[\psi]=\langle\psi|H|\psi\rangle-R\sum_i\psi_i^4 .
\end{equation}
Mixing a normalized orthogonal $\chi$ into a stationary $\phi$, $\psi=\cos\theta\,\phi+\sin\theta\,\chi$, gives
\begin{equation}
\mathcal E[\psi]-\mathcal E[\phi]\simeq
\theta^2\left[\langle\chi|H|\chi\rangle-\mu-6R\sum_i\phi_i^2\chi_i^2\right].
\label{eq:stability}
\end{equation}
Here $\mu=\langle\phi|H|\phi\rangle-2R\sum_i\phi_i^4$. A bracket positive for every $\chi$ makes $\phi$ a local minimum. For $R=0$, $H$ has ground state $\psi_0$ at $E_0$ and an excited state $\psi_1$ at $E_1>E_0$; $\psi_1$ is never a local minimum.

The example, loosely modelled on 4H-SiC, has $m=0.30$, $\varepsilon=10$, $\Omega_c=176$ \AA$^3$, and $T=3.47$, $C=0.753$, $U=0.05$, $R=2.8$ eV. Scaling energies are $-0.045$ (shallow), $0.196$ (barrier) and $-0.133$ eV (deep); the radii $1/\alpha$ are 14.8 and 1.9 \AA.

Q: Read that for me in both cases.

A: With $R=0$ and $\phi=\psi_1$, the choice $\chi=\psi_0$ makes the bracket $E_0-E_1<0$, which is the earlier result. With relaxation, the deep potential well does not exist while the electron is in the shallow state. A small admixture feels only the weak extra well $6R\phi_i^2$. The full relaxation energy becomes available after a large part of the electron has moved, and that makes the barrier. An imaginary admixture leaves the density unchanged to first order, so it has $2R$ in place of $6R$ and is less dangerous.

Q: The extra well grows with the central density, and the density grows with the well. Might the shallow state dig its own hole?

A: It might, and the scaling conditions do not fully capture that feedback. To examine it I drop the trial state and minimize $\mathcal E$ over all amplitudes on a simple cubic lattice of $21^3$ cells. The amplitude is zero outside. The cell edge is $a=\Omega_c^{1/3}=5.60$ \AA, and hopping between neighbours is $J=1/(2ma^2)=0.404$ eV. The Coulomb potential is taken at the cell centres, except in the central cell, where $1/r$ is averaged over the cell.

Q: Do the same $T$, $U$ and $R$ apply there?

A: Not directly. An electron in a single cell has kinetic energy $6J=2.43$ eV on this lattice, compared with $T=3.47$ eV for the trial state at the cutoff. To keep $U$ and $R$ in the same ratio to the kinetic cost, I multiply both by $6J/T=0.699$, which gives $U=0.035$ eV and $R=1.958$ eV. The minimization starts once from a broad state and once from a compact one. Each start has random variations of up to 30 per cent from cell to cell, so that a descent is not held on a saddle by symmetry.

Q: And the outcome?

A: The two starts end in different states:

\begin{center}
\begin{tabular}{lcc}
start & energy (eV) & central occupation\\
broad & $-0.044$ & $0.017$\\
compact & $-0.421$ & $0.933$
\end{tabular}
\end{center}

In a larger box of $29^3$ cells the shallow energy is lower by 0.7 meV, and the deep one is unchanged to the digits shown. The central occupation of the shallow state falls there from 0.017 to 0.015, so the occupations of broad states quoted for the $21^3$ box, and the extra well computed from them, are too high by up to a tenth. Next I turn the whole short-range strength, $0.035+1.958=1.993$ eV, into a fixed potential on the central cell and set the relaxation to zero. Both starts then end in the same state, at $-0.636$ eV. With the host and the total strength held fixed, relaxation gives separate shallow and deep minima at the donor, while both starts in the fixed potential reach the same state. The two relaxed minima are not the only ones. Every cell has the same $R$, so an electron that starts concentrated on a neighbouring cell stays trapped there, at $-0.061$ eV.

Q: In the shallow state, how large is the extra well that worried me?

A: In the central cell it is $6R\phi_0^2=6\times1.958\times0.0165=0.19$ eV. That is small beside the 2.43 eV of kinetic energy needed to confine an admixture to one cell. The comparison makes stability plausible. It does not prove it for every $\chi$, and for that I rely on the descent from the perturbed start.

Q: You reduced the strengths. Does the shallow state survive without that favour?

A: At $m=0.30$ it does, but only just. With the full $U=0.05$ and $R=2.8$ eV the broad start stays broad, with a central occupation of 0.022 and an energy of $-0.046$ eV, but the barrier that protects it is only about 0.01 eV. At this strength the lattice also has a compact state 0.56 eV below the band edge with no donor present, so the model host would trap electrons by itself. A realistic model would confine the strong relaxation to the defect. If $R$ is kept in the central cell only, with the same full strengths, the broad and compact starts still end in different states, at $-0.041$ and $-1.203$ eV, but the barrier that protects the broad one is still only about 0.025 eV. Another case behaves differently. With $m=0.35$, $U=0.10$ eV and $R=2.3$ eV, the total $S=2.4$ eV lies inside the scaling window for that mass, 1.73 to 3.92 eV. Yet the broad start ends with a central occupation of 0.97 at $-1.08$ eV.

Q: Then the scaling conditions are wrong for that case.

A: They are right for the cubic energy and unreliable for the full one. One descent from one start does not prove that no shallow minimum exists, since the start may lie outside a small basin. It does show that a state close to the effective-mass orbit is not protected there. The mass makes the difference here: with the same $U=0.10$ and $R=2.3$ eV but $m=0.30$, the broad start stays broad, with a central occupation of 0.022, behind a barrier of only about 0.017 eV. This fits the feedback you described, since a heavier mass gives a denser orbit and so a deeper extra well. It also lowers the kinetic cost of confinement.

Q: The deep energy also disagrees: $-0.133$ eV from scaling and $-0.421$ eV from the lattice.

A: An electron confined to exactly one lattice cell would have $2.426-0.612-1.993\simeq-0.18$ eV, where 0.612 eV is the averaged Coulomb attraction in the central cell. That is close to the scaling value. The lattice state is free to spread a little into the neighbouring cells, and this lowers it to $-0.421$ eV. The deep energy is also a small difference of large terms: an error of ten per cent in $T$ alone moves it by 0.35 eV. The scaling energy shows how the competing terms can create or remove a minimum, but the case with $m=0.35$ shows that its count of minima must be checked with the full energy. It does not predict a deep level to a tenth of an electronvolt.

Q: Suppose I have the electron in the deep state. What would it cost to take it out?

A: That depends on whether the lattice has time to follow. If it follows, the final state is a free carrier at the band edge in an unstrained crystal, and the cost is
\begin{equation}
E_{\mathrm{th}}=-E(1)=0.133\ \text{eV}.
\end{equation}
If the electron is removed quickly, as by a photon, the displacements stay where they are. The strain energy, $+R$ at the cutoff, is left behind. The final energy is $R$ and the initial energy is $E(1)$, so
\begin{equation}
E_{\mathrm{fr}}=R-E(1)=2.80+0.133=2.93\ \text{eV}.
\end{equation}
A large difference between these two energies is the mark of strong relaxation in this model.

Q: Is the second formula more than bookkeeping?

A: It can be checked against an electron level. In the lattice calculation I froze the displacements of the deep state and diagonalized the electron Hamiltonian in that fixed potential. The lowest level lies 2.127 eV below the band edge. It agrees to within $10^{-5}$ eV with the deep energy minus the strain energy. The removal energy is lower than in the scaling model because the strengths were reduced. With the full ones it is 3.84 eV, above the scaling value.

Q: A displacement that stores 2.8 eV cannot be small.

A: It is not. From $R=F^2/(2K)$ and $q=F/K$ for a fully occupied cell, $q=\sqrt{2R/K}$. With a chosen spring constant $K=10$ eV/\AA$^2$ this is $\sqrt{5.6/10}=0.75$ \AA. That is a large fraction of a bond length, so a harmonic lattice is a crude description of the deep state. A real atom moving so far may break one bond and form another.

Q: How long would an electron stay in the shallow state before it falls into the deep one?

A: Along the cubic curve the barrier is $0.1965+0.0455=0.242$ eV. With a chosen attempt rate $\nu=10^{13}$ s$^{-1}$ the thermal lifetime is
\begin{equation}
\tau=\frac1\nu\exp\!\left(\frac{0.242\ \text{eV}}{k_BT_{\mathrm{temp}}}\right),
\end{equation}
where $T_{\mathrm{temp}}$ is the temperature. This gives about 1 ns at 300 K and about ten minutes at 77 K, and it reaches one second near 94 K. The low-temperature values are very sensitive to the barrier: an error of 0.1 eV changes the lifetime at 77 K by a factor of more than a million. The trial curve also overstates the barrier. The electron need not keep an exponential shape on the way, and a better path can cost much less. Minimizing the lattice energy at fixed central occupation, with the reduced strengths, gives a barrier of about 0.046 eV, or 0.047 eV in larger boxes. The same rate formula then gives only about 0.1 ns at 77 K, so the ten minutes belong to the trial curve and are not a prediction. The electron can also leave the shallow state for the band. That costs about 0.045 eV, so with an equal prefactor and the lower barrier the two processes have similar rates.

Q: At 77 K atoms may tunnel. Did you include that?

A: I did not, and it matters there. Through a parabolic barrier of angular frequency $\omega$, tunnelling a height $\Delta$ below the top carries a factor $e^{-2\pi\Delta/\hbar\omega}$. Thermal activation over the same height carries $e^{-\Delta/k_BT_{\mathrm{temp}}}$. The exponents are equal at $k_BT_{\mathrm{temp}}=\hbar\omega/2\pi$. If I take $\omega=2\pi\nu$ for the barrier as well, this is $\hbar\nu/k_B$, or 76 K. The thermal estimate at 77 K is therefore at the edge of its validity, and at lower temperatures tunnelling would make the lifetime shorter than the thermal formula says. There is a further limit. The vibrational quantum $2\pi\hbar\nu$ is 0.041 eV, about as large as the shallow binding energy and the lower barrier. A classical lattice that follows the electron is then not justified, so the lifetimes only illustrate the formula. The barrier of 0.01 eV found with the full strengths is even smaller than the zero-point energy of such a vibration, 0.021 eV, and cannot be relied on to hold the electron.

Q: Set the example beside real silicon carbide. How much of it would you defend?

A: The shallow part is reasonable. Nitrogen donors in 4H-SiC are bound by very roughly 0.05 to 0.1 eV, and the model gives 0.045 eV. The real conduction band has several valleys and an anisotropic mass, both of which I replaced by one isotropic mass. The principal masses are roughly 0.3, 0.3 and 0.6, with a geometric mean near 0.39, so $m=0.30$ is on the light side. This matters for the two minima: on the lattice with $m=0.39$, $U=0.05$ eV and $R=1.958$ eV, a broad state is drawn into the compact one. The bistability of the example is therefore not a prediction for SiC. The deep part is an illustration. A relaxation energy of 2.8 eV is far above the rough 1 eV that I would associate with strongly relaxing donors, and I do not claim that nitrogen in SiC has such a state. The assumption that fails most clearly is the use of bulk band parameters at a radius of 1.9 \AA. With all else fixed, raising $m$ from 0.30 to 0.40 moves the deep energy from $-0.13$ to $-1.00$ eV. Halving the permittivity at the cutoff, to represent incomplete screening, lowers it by 0.75 eV. The gap, roughly 3.2 eV, sets another limit: in the scaling model the frozen-lattice level lies only 0.27 eV above the valence band, where a theory with one band is doubtful. In the lattice calculation it lies 1.07 eV above the valence band edge with the reduced strengths, but 0.64 eV below that edge with the full ones, where a one-band model no longer applies.

Q: Does the mass alter the coexistence as well as the depth?

A: It does. At $m=0.40$ the window for $S$ is 1.48 to 3.00 eV, so the chosen 2.85 eV is close to its upper end. A heavier mass lowers $T$, and the upper limit $T^2/(3C)$ falls faster than the lower one. A heavy carrier is therefore more easily drawn straight into the deep state.

Q: What about operating conditions in a device?

A: Two scales concern the shallow orbit. A field that drops its binding energy across its radius is $0.045\ \text{V}/14.8\ \text{\AA}$, or about 0.3 MV/cm. The bound state fails well before that, because the electron tunnels out. A hydrogenic donor with this mass and permittivity is emptied in about 0.7 ns at 0.02 MV/cm and in about 8 ps at 0.03 MV/cm. Neighbouring orbits begin to overlap strongly at a donor density $N$ for which $N^{1/3}/\alpha\simeq0.25$, a rough criterion. Here that is about $5\times10^{18}$ cm$^{-3}$. The model of one electron at one centre needs a donor density well below this value and a field well below 0.02 MV/cm. The depletion region of a blocking SiC device carries fields of the order of 1 MV/cm, with breakdown at roughly 2 to 3 MV/cm, so the shallow state survives only in the nearly field-free regions.

Q: Finally, some deep levels are due to transition metals. Can I use your conditions for them?

A: Only with care. The compact state here is made from the host band, and its cost is the kinetic energy of squeezing a band electron. In a transition-metal impurity the compact orbital is largely a $d$ orbital of the impurity itself. Its energy depends on its mixing with the neighbouring bonds, on the repulsion between $d$ electrons and on their spins, and none of these is in $E(\lambda)$. One could absorb such an orbital into a large fixed $U$, but the linear argument then applies: if $R$ is negligible, a deep level in a fixed potential brings no second minimum with it. For any centre, the question to settle first is how much of $S$ disappears when the electron leaves. That part can support bistability, and the rest cannot do so alone. The numerical output below gives the energies to more digits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
effective mass (rough): 0.3 m_e
relative permittivity (rough): 10
band gap (rough): 3.2 eV
cutoff volume: 176 A^3
cutoff inverse radius: 0.5227 1/A
T: 3.47 eV
C: 0.7527 eV
U (chosen): 0.05 eV
R (chosen): 2.8 eV
S = U + R: 2.85 eV
c = C/T: 0.2169; s = S/T: 0.8214
coexistence bounds on c: -0.4642 to 0.4058
crossing value of c: 0.1883
S window: 2.062 to 5.332 eV
S at equal minima: 2.762 eV
x at shallow minimum: 0.1289; at barrier: 0.6827
shallow radius 1/alpha: 14.84 A
deep radius 1/alpha: 1.913 A
hydrogenic energy without S: -0.04082 eV
shallow energy: -0.04547 eV
barrier-top energy: 0.1965 eV
deep energy: -0.133 eV
barrier from shallow side: 0.2419 eV
barrier from deep side: 0.3294 eV
deep thermal removal energy: 0.133 eV
deep frozen-lattice removal energy: 2.933 eV
scan: 2972 points, 544 with both minima, 394 deep lower
lattice model: cell edge: 5.604 A
lattice model: hopping J: 0.4044 eV
lattice model: one-cell kinetic energy 6J: 2.426 eV
lattice model: strengths times 0.6993: U 0.0350 eV, R 1.9580 eV
lattice model: shallow energy: -0.04385 eV
lattice model: deep energy: -0.4206 eV
lattice model: shallow central occupation: 0.0165
lattice model: deep central occupation: 0.9333
lattice model: deep frozen removal energy: 2.127 eV
fixed potential only, broad start: -0.635932 eV
fixed potential only, compact start: -0.635932 eV
unreduced, broad start, mass 0.30, U 0.05, R 2.80 eV: occupation 0.0220, energy -0.0464 eV, residual 3e-15 eV
unreduced, broad start, mass 0.35, U 0.10, R 2.30 eV: occupation 0.9685, energy -1.0789 eV, residual 9e-16 eV
spring constant (chosen): 10 eV/A^2
displacement for one full cell: 0.7483 A
mass 0.35: S window 1.732 to 3.917 eV, equal at 2.275 eV, deep energy -0.629 eV
mass 0.40: S window 1.484 to 2.999 eV, equal at 1.912 eV, deep energy -1.000 eV
deep shift if permittivity halves at cutoff: -0.7527 eV
gap minus scaling frozen removal energy: 0.267 eV
gap minus lattice frozen removal energy: 1.073 eV
attempt rate (chosen): 1e+13 1/s
shallow-state lifetime at 300 K: 1.2e-09 s
shallow-state lifetime at 77 K: 6.8e+02 s
temperature for 1 s thermal lifetime: 93.8 K
tunnelling crossover, hbar*(2 pi*rate)/(2 pi k): 76.4 K
field scale for shallow ionization: 0.31 MV/cm
donor density scale for overlap: 4.8e+18 cm^-3
\end{verbatim}
